# Donor binding in a silicon nanowire: vacuum against a metal gate: verification in Python

```python
"""Donor ionization energy in a silicon nanowire: vacuum against metal gate.

Result under test: a donor on the axis of a wire (radius R, permittivity
EPS_W) binds its electron more strongly when the surroundings have a lower
permittivity, and a coaxial metal at distance gap from the wire weakens this.
The donor potential, in units of COUL/EPS_W, is
  1/r + (2/pi) * integral over k of A(k) I0(k rho) cos(k z),
where A(k) follows from the matching of the field at the wire surface.
Surroundings are pairs (eps_out, gap); gap = inf means no metal.
Lengths are in nm, energies in eV, masses in free-electron masses.
COUL = e^2/(4 pi eps0), KIN = hbar^2/(2 m_e).
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize
from scipy.sparse.linalg import eigsh
from scipy.special import ive, kve, k0, jn_zeros, j0, j1, y0, y1

COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
EPS_W, EPS_OX = 11.7, 3.9
M_T, M_L = 0.19, 0.916
INV_PERP = 0.5 * (1 / M_T + 1 / M_L)     # mean inverse cross-section mass
R0, GAP = 2.5, 2.0
INF = np.inf
UNIFORM, VACUUM, OXIDE = (EPS_W, INF), (1.0, INF), (EPS_OX, INF)
VAC_GATE, OX_GATE = (1.0, GAP), (EPS_OX, GAP)

# Quadrature over the unit disc, nodes crowded towards the axis.
node, weight = np.polynomial.legendre.leggauss(80)
node, weight = (node + 1) / 2, weight / 2
DISC_RHO, DISC_W = node**2, 4 * np.pi * node**3 * weight
ZEROS = jn_zeros(0, 6)
MODES = np.array([j0(q * DISC_RHO) / (np.sqrt(np.pi) * abs(j1(q)))
                  for q in ZEROS])
GROUND = MODES[0]**2


def log_grid(k_max, count):
    """Wave numbers and weights, equally spaced in log k."""
    t = np.linspace(np.log(1e-9), np.log(k_max), count)
    return np.exp(t), np.exp(t) * (t[1] - t[0])


K_GRID, K_WT = log_grid(60.0, 420)
FINE_K, FINE_WT = log_grid(12.0, 3000)

# Even Gaussians exp(-alpha z^2) for the motion along the wire.
ALPHA = np.geomspace(2e-4, 8.0, 14)
P = ALPHA[:, None] + ALPHA[None, :]
OVER = np.sqrt(np.pi / P)
SLOPE = 2 * np.outer(ALPHA, ALPHA) / P * OVER
GAUSS = OVER[..., None] * np.exp(-K_GRID**2 / (4 * P[..., None]))


def image_strength(m, k, R, env):
    """A_m(k) I_m(kR)^2 for angular number m."""
    eps_out, gap = env
    x = k * R
    a = m + x * ive(m + 1, x) / ive(m, x)
    b = m + x * kve(abs(m - 1), x) / kve(m, x)
    h = 0.0
    if np.isfinite(gap):
        y = k * (R + gap)
        h = (kve(m, y) * ive(m, x) / (ive(m, y) * kve(m, x))
             * np.exp(-2 * k * gap))
    c = (b + a * h) / (1 - h)
    return (ive(m, x) * kve(m, x) * (EPS_W * b - eps_out * c)
            / (EPS_W * a + eps_out * c))


def inside(m, k, rho, R):
    """I_m(k rho) / I_m(k R)."""
    return ive(m, k * rho) / ive(m, k * R) * np.exp(k * (rho - R))


def green(m, k, rho, source, R, env):
    """Radial Green function inside the wire, direct plus induced."""
    low, high = np.minimum(rho, source), np.maximum(rho, source)
    direct = kve(m, k * high) * ive(m, k * low) * np.exp(-k * (high - low))
    return direct + (image_strength(m, k, R, env)
                     * inside(m, k, source, R) * inside(m, k, rho, R))


def axial_matrix(R, env, density, donor=0.0):
    """Electron-donor attraction between Gaussians, averaged over density."""
    kernel = green(0, K_GRID[:, None], R * DISC_RHO, donor, R, env)
    average = kernel @ (DISC_W * density)
    return -COUL / EPS_W * 2 / np.pi * (GAUSS @ (K_WT * average))


def bound(R, env, density=GROUND, donor=0.0, mass=M_T):
    """One-subband ionization energy, coefficients, potential matrix."""
    pot = axial_matrix(R, env, density, donor)
    val, vec = eigh(KIN / mass * SLOPE + pot, OVER)
    return -val[0], vec[:, 0], pot


def self_image(R, env, m_max=30):
    """Energy of the electron in its own induced field, at disc nodes."""
    total = np.zeros_like(DISC_RHO)
    for m in range(m_max + 1):
        use = K_GRID > (0 if m == 0 else 1e-3)
        k, w = K_GRID[use], K_WT[use]
        shape = inside(m, k[:, None], R * DISC_RHO, R)**2
        total += (1 if m == 0 else 2) * (
            (w * image_strength(m, k, R, env)) @ shape)
    return 0.5 * COUL / EPS_W * 2 / np.pi * total


def coupled(R, env):
    """Ionization energy with six subbands and the self-image energy."""
    n = len(MODES)
    own = self_image(R, env)
    radial = np.diag(KIN * INV_PERP * (ZEROS / R)**2)
    radial = radial + (MODES * (DISC_W * own)) @ MODES.T
    ham = np.kron(radial, OVER) + np.kron(np.eye(n), KIN / M_T * SLOPE)
    size = len(ALPHA)
    for i in range(n):
        for j in range(i + 1):
            block = axial_matrix(R, env, MODES[i] * MODES[j])
            ham[i*size:(i+1)*size, j*size:(j+1)*size] += block
            if i != j:
                ham[j*size:(j+1)*size, i*size:(i+1)*size] += block
    low = eigh(ham, np.kron(np.eye(n), OVER), eigvals_only=True)[0]
    edge = np.linalg.eigvalsh(radial)[0]
    return edge - low, np.sum(DISC_W * GROUND * own)


def induced(z, R, env, rho, weights):
    """Induced potential at heights z, summed over radii with weights."""
    amp = inside(0, FINE_K[:, None], np.asarray(rho), R) @ np.asarray(weights)
    amp = amp * image_strength(0, FINE_K, R, env) * inside(0, FINE_K, 0.0, R)
    return 2 / np.pi * np.cos(np.outer(z, FINE_K)) @ (amp * FINE_WT)


def disc_ground(mx, my):
    """Lowest level (units KIN/R^2) and angle-averaged density in a disc."""
    angle = 2 * np.pi * np.arange(40) / 40
    x = DISC_RHO[:, None] * np.cos(angle)
    y = DISC_RHO[:, None] * np.sin(angle)
    w = np.repeat(DISC_W[:, None] / 40, 40, axis=1).ravel()
    wall = 1 - x**2 - y**2
    f, fx, fy = [], [], []
    for i in range(5):
        for j in range(5 - i):
            px, py = x**(2*i), y**(2*j)
            dx = 2*i * x**max(2*i - 1, 0)
            dy = 2*j * y**max(2*j - 1, 0)
            f.append((wall * px * py).ravel())
            fx.append((-2*x * px * py + wall * dx * py).ravel())
            fy.append((-2*y * px * py + wall * px * dy).ravel())
    f, fx, fy = np.array(f), np.array(fx), np.array(fy)
    val, vec = eigh((fx * w) @ fx.T / mx + (fy * w) @ fy.T / my,
                    (f * w) @ f.T)
    psi = (vec[:, 0] @ f).reshape(x.shape)
    return val[0], np.mean(psi**2, axis=1)


def bulk_donor(mt, ml):
    """Variational bulk donor, trial exp(-sqrt((x^2+y^2)/a^2 + z^2/b^2))."""
    def energy(logs):
        a, b = np.exp(logs)
        mean = np.sum(weight / np.sqrt(a*a * (1 - node**2) + b*b * node**2))
        return KIN * (2/(3*mt*a*a) + 1/(3*ml*b*b)) - COUL / EPS_W * mean
    fit = minimize(energy, np.log([2.5, 1.5]), method="Nelder-Mead",
                   options={"xatol": 1e-7, "fatol": 1e-11})
    a, b = np.exp(fit.x)
    return -fit.fun, 1 / (np.pi * a * a * b)


# ---- Test: matching formula against a finite-volume radial solution.
def radial_solution(m, k, R, env, source):
    eps_out, gap = env
    outer = R + (gap if np.isfinite(gap) else 30 / k)
    s = np.concatenate([np.linspace(np.log(1e-4 * R), np.log(R), 3001),
                        np.linspace(np.log(R), np.log(outer), 3001)[1:]])
    step = np.diff(s)
    eps = np.where(np.arange(len(step)) < 3000, EPS_W, eps_out)
    link, half = eps / step, eps * step / 2
    volume = np.zeros(len(s))
    volume[:-1] += half
    volume[1:] += half
    main = volume * (k**2 * np.exp(2 * s) + m**2)
    main[:-1] += link
    main[1:] += link
    spot = int(np.argmin(abs(s - np.log(source))))
    rhs = np.zeros(len(s) - 1)
    rhs[spot] = EPS_W
    band = np.zeros((3, len(s) - 1))
    band[0, 1:] = -link[:-1]
    band[1] = main[:-1]
    band[2, :-1] = -link[:-1]
    return np.exp(s), solve_banded((1, 1), band, rhs), spot


for env in (VACUUM, OX_GATE):
    for m, start in ((0, 1e-4), (0, 0.5), (1, 0.5), (3, 0.5)):
        for k in (0.05, 0.5, 2.0):
            r, u, spot = radial_solution(m, k, R0, env, start * R0)
            see = int(np.argmin(abs(r - 0.7 * R0)))
            formula = green(m, k, r[see], r[spot], R0, env)
            assert abs(u[see] / formula - 1) < 5e-4, (env, m, start, k)

# ---- Test: signs of the induced potential, point by point.
z_line = np.linspace(0.1, 12.0, 120)
for part in (0.0, 0.5, 0.9):
    rho = part * R0
    vac = induced(z_line, R0, VACUUM, [rho], [1.0])
    direct = 1 / np.hypot(rho, z_line)
    assert np.all(vac > 0)
    for free, gated in ((VACUUM, VAC_GATE), (OXIDE, OX_GATE)):
        open_pot = induced(z_line, R0, free, [rho], [1.0])
        gate_pot = induced(z_line, R0, gated, [rho], [1.0])
        assert np.all(open_pot > gate_pot)
        assert np.all(direct + gate_pot > 0)

# ---- Test: area under the gated potential, and its decay length.
z_area = np.linspace(0, 40, 2001)
rho = 0.5 * R0
pot = 1 / np.hypot(rho, z_area) + induced(z_area, R0, OX_GATE, [rho], [1.0])
area = 2 * np.sum((pot[1:] + pot[:-1]) / 2 * np.diff(z_area))
log_gap = np.log(1 + GAP / R0)
area_law = 2 * (np.log(R0 / rho) + EPS_W / EPS_OX * log_gap)
assert abs(area / area_law - 1) < 2e-3


def pole(kappa):
    x, y = kappa * R0, kappa * (R0 + GAP)
    d0 = j0(x) * y0(y) - y0(x) * j0(y)
    d1 = j1(x) * y0(y) - y1(x) * j0(y)
    return EPS_W * j1(x) * d0 - EPS_OX * j0(x) * d1


length_simple = np.sqrt(EPS_W * R0**2 * log_gap / (2 * EPS_OX) + R0**2 / 4)
length_exact = 1 / brentq(pole, 0.01, 1.5 / length_simple)
far = np.array([10.0, 14.0])
far_pot = 1 / far + induced(far, R0, OX_GATE, [0.0], [1.0])
length_seen = 4.0 / np.log(far_pot[0] / far_pot[1])
assert abs(length_seen / length_exact - 1) < 5e-3
assert abs(length_simple / length_exact - 1) < 0.05
guide = R0 * brentq(lambda q: q*q - EPS_W / 2 * k0(1 / q), 0.5, 20)

# Without metal the long-wave potential is that of the outer medium.
tiny = 1e-6
ratio = green(0, tiny, 1e-3, 0.0, R0, VACUUM) / k0(tiny * R0)
assert abs(ratio / EPS_W - 1) < 0.06   # approach is only logarithmic

# ---- Test: Gaussian-basis energies against a real-space axial grid.
ENVS = {"uniform medium": UNIFORM, "vacuum": VACUUM,
        "vacuum gap + metal": VAC_GATE, "thick oxide": OXIDE,
        "oxide + metal": OX_GATE}
result = {name: bound(R0, env) for name, env in ENVS.items()}
h = 0.04
z = (np.arange(1000) + 0.5) * h
for name in ("uniform medium", "vacuum", "oxide + metal"):
    w = DISC_W * GROUND
    direct = (1 / np.hypot(z[:, None], R0 * DISC_RHO)) @ w
    extra = induced(z, R0, ENVS[name], R0 * DISC_RHO, w)
    hop = KIN / M_T / h**2
    diag = 2 * hop - COUL / EPS_W * (direct + extra)
    diag[0] -= hop
    low = eigh_tridiagonal(diag, -hop * np.ones(len(z) - 1), select="i",
                           select_range=(0, 0), eigvals_only=True)[0]
    assert abs(-low - result[name][0]) < 3e-4, name

E = {name: item[0] for name, item in result.items()}
assert E["vacuum"] > E["thick oxide"] > E["uniform medium"]
assert E["vacuum"] > E["vacuum gap + metal"]
assert E["thick oxide"] > E["oxide + metal"]

# ---- Test: several subbands against a two-dimensional grid.
multi = {name: coupled(R0, ENVS[name])
         for name in ("uniform medium", "vacuum", "oxide + metal")}
h = 0.05
nr, nz = int(round(R0 / h)), 400
r = (np.arange(nr) + 0.5) * h
hop = KIN * INV_PERP / h**2
diag = 2 * hop * np.ones(nr)
diag[-1] = hop * ((nr - 1) * h + 2 * R0) / r[-1]
off = -hop * np.arange(1, nr) * h / np.sqrt(r[1:] * r[:-1])
radial = sparse.diags([off, diag, off], [-1, 0, 1])
edge = eigh_tridiagonal(diag, off, eigvals_only=True)[0]
hop = KIN / M_T / h**2
diag = 2 * hop * np.ones(nz)
diag[0] = hop
off = -hop * np.ones(nz - 1)
axial = sparse.diags([off, diag, off], [-1, 0, 1])
zz = (np.arange(nz) + 0.5) * h
coul = -COUL / EPS_W / np.hypot(zz[:, None], r[None, :]).ravel()
ham = (sparse.kron(sparse.eye(nz), radial)
       + sparse.kron(axial, sparse.eye(nr)) + sparse.diags(coul))
low = eigsh(ham.tocsc(), k=1, sigma=-0.3, return_eigenvectors=False)[0]
# Tolerance covers the grid error near the Coulomb singularity.
assert abs((edge - low) - multi["uniform medium"][0]) < 6e-4

# ---- Tests of the auxiliary solvers on known cases.
assert abs(disc_ground(1.0, 1.0)[0] / ZEROS[0]**2 - 1) < 1e-5
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
assert abs(bulk_donor(0.3, 0.3)[0] / (rydberg * 0.3 / EPS_W**2) - 1) < 1e-5

# ---- Worked example and sizes of neglected effects.
bulk, bulk_density = bulk_donor(M_T, M_L)
c_uni, v_uni = result["uniform medium"][1:]
c_vac, v_vac = result["vacuum"][1:]
bound_low = c_uni @ (v_uni - v_vac) @ c_uni
bound_high = c_vac @ (v_uni - v_vac) @ c_vac
rise = E["vacuum"] - E["uniform medium"]
assert 0 < bound_low <= rise <= bound_high

thick = (1.0, 2.0, 5.0, 20.0)
by_gap = [bound(R0, (EPS_OX, t))[0] for t in thick]
assert np.all(np.diff(by_gap) > 0) and by_gap[-1] < E["thick oxide"]

level, stretched = disc_ground(M_T, M_L)
edge4 = KIN / R0**2 * level
edge2 = KIN / R0**2 * ZEROS[0]**2 / M_T
SB_ROUGH = 0.043          # rough bulk ionization energy of Sb in Si
BARRIER, M_BARRIER = 3.0, 0.5   # rough wall height and mass in oxide
leak = M_BARRIER * INV_PERP / np.sqrt(M_BARRIER * BARRIER / KIN)
pair = ("vacuum", "oxide + metal")


def show(label, values, unit, digits=1):
    text = " / ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


def mev(values):
    return 1e3 * np.asarray(values)


show("Wire radius, oxide or gap thickness", [R0, GAP], "nm")
show("Permittivity of wire, oxide", [EPS_W, EPS_OX], "")
show("Silicon masses, transverse / longitudinal", [M_T, M_L], "m_e", 3)
show("Coulomb constant e^2/(4 pi eps0)", COUL, "eV nm", 4)
show("Bulk donor, effective-mass variational", mev(bulk), "meV")
print("Ionization energy in the wire, one subband:")
for name in ENVS:
    show("  " + name, mev(E[name]), "meV")
show("Rise from uniform medium to vacuum", mev(rise), "meV")
show("  lower / upper bound from extra attraction",
     mev([bound_low, bound_high]), "meV")
show("Lowering by metal across vacuum gap",
     mev(E["vacuum"] - E["vacuum gap + metal"]), "meV")
show("Lowering by metal across oxide",
     mev(E["thick oxide"] - E["oxide + metal"]), "meV")
show("Flux-guiding length in vacuum", guide, "nm", 2)
show("Gated decay length, exact / simple formula",
     [length_exact, length_simple], "nm", 2)
spots = np.array([2.0, 5.0, 10.0])
print("Effective permittivity on axis at z = 2 / 5 / 10 nm:")
for name in pair:
    phi = 1 / spots + induced(spots, R0, ENVS[name], [0.0], [1.0])
    show("  " + name, EPS_W / (spots * phi), "", 2)
rms = [np.sqrt(result[q][1] @ (OVER / (2 * P)) @ result[q][1])
       for q in ("uniform medium",) + pair]
show("Rms axial size, uniform / vacuum / oxide+metal", rms, "nm", 2)
print("Radius scan, uniform / vacuum / 2 nm oxide + metal:")
for radius in (1.5, 2.5, 4.0):
    show(f"  R = {radius} nm", mev([bound(radius, e)[0]
         for e in (UNIFORM, VACUUM, OX_GATE)]), "meV")
show("Metal behind 1 / 2 / 5 / 20 nm oxide", mev(by_gap), "meV")
print("Neglected effects, vacuum / oxide + metal:")
show("  E_I with six subbands and self-image",
     mev([multi[q][0] for q in pair]), "meV")
show("  mean self-image shift of the edge",
     mev([multi[q][1] for q in pair]), "meV")
aniso = [bound(R0, ENVS[q], stretched)[0] for q in pair]
show("  E_I with anisotropic cross-section mass", mev(aniso), "meV")
heavy = [bound(R0, ENVS[q], mass=M_L)[0] for q in pair]
show("  donor level of heavy-axis valleys above light",
     mev([edge2 - a - edge4 + b for a, b in zip(heavy, aniso)]), "meV")
show("  E_I with donor at 0.8 R",
     mev([bound(R0, ENVS[q], donor=0.8 * R0)[0] for q in pair]), "meV")
show("  Sb bulk ionization energy (rough input)", mev(SB_ROUGH), "meV", 0)
peak = [1 / (np.pi * R0**2 * j1(ZEROS[0])**2) * np.sum(result[q][1])**2
        for q in pair]
show("  Sb central-cell addition (one subband, half the full value)",
     mev((SB_ROUGH - bulk) * 4 / 6 * np.array(peak) / bulk_density),
     "meV", 0)
show("  wall height (eV), mass (m_e), rough inputs",
     [BARRIER, M_BARRIER], "")
show("  effective outward shift of the wall (oxide)", leak, "nm", 2)
show("  E_I with radius enlarged by it",
     mev([bound(R0 + leak, ENVS[q])[0] for q in pair]), "meV")
show("  oxide + metal, oxide permittivity 2.1 (slow ions)",
     mev(bound(R0, (2.1, GAP))[0]), "meV")
show("  energy drop over rms size at 0.1 MV/cm",
     mev(0.01 * np.array(rms[1:])), "meV")
thermal = sc.k * 300 / sc.e
show("  thermal energy at 300 K", mev(thermal), "meV")
show("  E_I / thermal energy", [E[q] / thermal for q in pair], "")
show("  mean donor spacing at 1e18 / 1e19 cm^-3",
     [1 / (n * np.pi * R0**2) for n in (1e-3, 1e-2)], "nm")
print("no test failed")
```

Running it gives:

```
Wire radius, oxide or gap thickness: 2.5 / 2.0 nm
Permittivity of wire, oxide: 11.7 / 3.9
Silicon masses, transverse / longitudinal: 0.190 / 0.916 m_e
Coulomb constant e^2/(4 pi eps0): 1.4400 eV nm
Bulk donor, effective-mass variational: 29.6 meV
Ionization energy in the wire, one subband:
  uniform medium: 71.1 meV
  vacuum: 333.6 meV
  vacuum gap + metal: 152.1 meV
  thick oxide: 136.1 meV
  oxide + metal: 74.4 meV
Rise from uniform medium to vacuum: 262.5 meV
  lower / upper bound from extra attraction: 261.1 / 263.4 meV
Lowering by metal across vacuum gap: 181.5 meV
Lowering by metal across oxide: 61.6 meV
Flux-guiding length in vacuum: 6.47 nm
Gated decay length, exact / simple formula: 2.69 / 2.66 nm
Effective permittivity on axis at z = 2 / 5 / 10 nm:
  vacuum: 2.27 / 1.21 / 0.88
  oxide + metal: 11.43 / 16.09 / 51.96
Rms axial size, uniform / vacuum / oxide+metal: 1.75 / 1.46 / 1.65 nm
Radius scan, uniform / vacuum / 2 nm oxide + metal:
  R = 1.5 nm: 102.5 / 533.7 / 126.8 meV
  R = 2.5 nm: 71.1 / 333.6 / 74.4 meV
  R = 4.0 nm: 50.0 / 215.6 / 45.7 meV
Metal behind 1 / 2 / 5 / 20 nm oxide: 59.2 / 74.4 / 96.9 / 122.1 meV
Neglected effects, vacuum / oxide + metal:
  E_I with six subbands and self-image: 338.5 / 78.5 meV
  mean self-image shift of the edge: 145.1 / 7.4 meV
  E_I with anisotropic cross-section mass: 335.7 / 76.5 meV
  donor level of heavy-axis valleys above light: 42.8 / 46.8 meV
  E_I with donor at 0.8 R: 302.0 / 41.5 meV
  Sb bulk ionization energy (rough input): 43 meV
  Sb central-cell addition (one subband, half the full value): 14 / 13 meV
  wall height (eV), mass (m_e), rough inputs: 3.0 / 0.5
  effective outward shift of the wall (oxide): 0.25 nm
  E_I with radius enlarged by it: 305.1 / 67.3 meV
  oxide + metal, oxide permittivity 2.1 (slow ions): 101.7 meV
  energy drop over rms size at 0.1 MV/cm: 14.6 / 16.5 meV
  thermal energy at 300 K: 25.9 meV
  E_I / thermal energy: 12.9 / 2.9
  mean donor spacing at 1e18 / 1e19 cm^-3: 50.9 / 5.1 nm
no test failed
```
